# The Longitudinal Petermann Factor of a Symmetric Fabry-Perot Laser

## 1. What symmetry and dimensions fix

A laser cavity of length $L$ has two equal facets of power reflectivity $R$ and is filled with a uniformly amplifying medium. Its waves travel at group velocity $v$. We seek the factor $K$ by which spontaneous emission into the lasing mode exceeds the value for orthogonal modes.

$K$ is a pure number. We take the wavelength to be so much shorter than $L$ that their ratio plays no part; part 6 tests this. The net intensity gain per length $g$ can enter it only through $gL$, and the threshold condition fixes this product. Amplification over one pass must make up the loss at one facet, $Re^{gL}=1$, so
$$gL=a,\qquad a\equiv\ln(1/R).$$
Thus $K$ depends on $R$ alone.

A symmetry restricts it further. Replacing $a$ by $-a$ turns a wave that grows along its path into one that decays, which is the same pattern traversed backwards. The excess will turn out to compare the mode with its backward-running partner, in a form that does not change when the two are exchanged. Hence $K$ is an even function of $a$, with $K=1$ for the closed cavity, $a=0$. The result derived below is
$$K=\left[\frac{1-R}{\sqrt R\,\ln R}\right]^2=\left[\frac{\sinh(a/2)}{a/2}\right]^2 .$$
The two forms agree because $(1-R)/\sqrt R=e^{a/2}-e^{-a/2}=2\sinh(a/2)$, and the square removes the sign of $\ln R=-a$.

## 2. Waves and modes

Let $F(z,t)$ and $B(z,t)$ be the slowly varying amplitudes of the forward and backward waves, scaled so that $|F|^2$ and $|B|^2$ are photons per length. With spontaneous-emission sources $s_F,s_B$,
$$\partial_tF+v\,\partial_zF=\tfrac12gvF+s_F,\qquad \partial_tB-v\,\partial_zB=\tfrac12gvB+s_B .$$
The half appears because $g$ is an intensity gain. We assume one transverse mode, uniform gain and a constant $v$ across the laser line. The reference frequency is chosen at a resonance, so the facet conditions are real, with $r=\sqrt R$:
$$F(0)=rB(0),\qquad B(L)=rF(L).$$

First leave out gain and sources. A solution proportional to $e^{\lambda t}$ obeys $\lambda F=-vF'$ and $\lambda B=vB'$. With $B(0)=1$ and $F(0)=r$ it is
$$u=(F,B)=\left(r\,e^{-\lambda z/v},\;e^{\lambda z/v}\right).$$
The right facet requires $e^{\lambda L/v}=r^2e^{-\lambda L/v}$, that is $e^{2\lambda L/v}=R$. Therefore
$$\lambda_m=\frac{v}{2L}\left(-a+2\pi i m\right),\qquad m=0,\pm1,\pm2,\dots$$
Uniform gain adds $gv/2$ to each $\lambda_m$ and leaves $u_m$ unchanged. The growth rate vanishes at $g=a/L$, as found in part 1. This model gives all longitudinal modes the same threshold; in a real laser the finite gain bandwidth selects among them, and we follow the selected one.

The photon densities of the mode are
$$|F|^2=R\,e^{az/L},\qquad |B|^2=e^{-az/L}.$$
Each wave grows by $1/R$ along its own direction of travel.

## 3. The modes are not orthogonal

Define the inner product
$$\langle p,q\rangle=\int_0^L\left(p_F^*q_F+p_B^*q_B\right)dz .$$
For modes $m$ and $n$ let $d=n-m$ and $c_d=a-i\pi d$. Since $\lambda_m^*+\lambda_n=-(v/L)c_d$,
$$\langle u_m,u_n\rangle=\int_0^L\left(R\,e^{c_dz/L}+e^{-c_dz/L}\right)dz=\frac{L}{c_d}\left[R(e^{c_d}-1)+1-e^{-c_d}\right].$$
Now $e^{c_d}=(-1)^d/R$ and $e^{-c_d}=(-1)^dR$. The bracket becomes $(-1)^d-R+1-(-1)^dR$, so
$$\langle u_m,u_n\rangle=\frac{L(1-R)\left[1+(-1)^d\right]}{a-i\pi d}.$$
For $d=0$ this is the norm, $\langle u,u\rangle=2L(1-R)/a$. Dividing by it gives a normalized overlap $a/(a-i\pi d)$ for even $d$ and zero for odd $d$. At $R=0.3$ the magnitude is 0.188 for $d=2$ and 0.095 for $d=4$. The lack of orthogonality comes from the facets, since the overlaps vanish as $a\to0$.

## 4. The adjoint mode runs backwards

To extract one mode amplitude from a field we need a function orthogonal to all the other modes. Write the evolution operator without gain as $A(F,B)=(-vF',vB')$. Integration by parts gives, for $w=(\tilde F,\tilde B)$,
$$\langle w,Au\rangle=v\left[-\tilde F^*F+\tilde B^*B\right]_0^L+\int_0^L\left(v\tilde F^{*\prime}F-v\tilde B^{*\prime}B\right)dz .$$
At $z=L$ we insert $B=rF$, and at $z=0$ we insert $F=rB$. The boundary term then vanishes for every allowed $u$ if
$$\tilde F(L)=r\tilde B(L),\qquad \tilde B(0)=r\tilde F(0).$$
The adjoint operator is $A^\dagger(\tilde F,\tilde B)=(v\tilde F',-v\tilde B')$. Both the direction of travel and the order of reflection are reversed. The solution of $A^\dagger w=\lambda^*w$ is
$$w=\left(e^{\lambda^*z/v},\;r\,e^{-\lambda^*z/v}\right).$$
It satisfies the condition at $z=L$ because $e^{2\lambda^*L/v}=R$.

Evaluating $\langle w_m,Au_n\rangle$ in two ways gives $(\lambda_n-\lambda_m)\langle w_m,u_n\rangle=0$. So $w_m$ is orthogonal to each $u_n$ with $n\ne m$, as required. For equal indices the exponentials cancel:
$$\langle w,u\rangle=\int_0^L(r+r)\,dz=2rL .$$
The densities of $w$ are $|\tilde F|^2=e^{-az/L}$ and $|\tilde B|^2=Re^{az/L}$, those of $u$ with the two directions exchanged. Hence $\langle w,w\rangle=\langle u,u\rangle=2L(1-R)/a$.

## 5. Spontaneous emission into the lasing mode

The amplitude of the lasing mode is $c=\langle w,\psi\rangle/\langle w,u\rangle$, where $\psi=(F,B)$. Projecting the wave equations on $w$ gives
$$\dot c=\left(\lambda+\tfrac12gv\right)c+f,\qquad f=\frac{\langle w,s\rangle}{\langle w,u\rangle}.$$
Let the sources be independent at different places and times and in the two directions:
$$\langle s_F^*(z,t)s_F(z',t')\rangle=D\,\delta(z-z')\delta(t-t'),$$
and likewise for $s_B$. Then
$$\langle f^*(t)f(t')\rangle=D\,\frac{\langle w,w\rangle}{|\langle w,u\rangle|^2}\,\delta(t-t').$$
The photon number of the mode is $N=|c|^2\langle u,u\rangle$. Noise therefore adds photons at the rate $KD$, with
$$K=\frac{\langle u,u\rangle\langle w,w\rangle}{|\langle w,u\rangle|^2}
=\frac{\left[2L(1-R)/a\right]^2}{4RL^2}=\frac{(1-R)^2}{R\,a^2}.$$
This is the stated result. Orthogonal modes have $w\propto u$ and $K=1$; in general the Cauchy-Schwarz inequality gives $K\ge1$.

**Strength of the source.** Consider one travelling mode in a closed ring of the same medium, where modes are orthogonal. Stimulated emission and absorption occur at rates $W_eN$ and $W_aN$, and spontaneous emission adds $W_e$. With $G=W_e-W_a$ and $n_{sp}=W_e/(W_e-W_a)$, the medium contributes $\dot N=GN+n_{sp}G$. The wave equation for the same ring has the noise term $D$, so
$$D=n_{sp}G,\qquad G=v\left(\frac aL+\alpha_i\right),$$
where $\alpha_i$ is the internal loss, which the medium must also replace at threshold. We use normally ordered correlations, which count photons; vacuum fluctuations entering through facets or absorbers then add no source.

**Where the excess comes from.** At every point $|F||\tilde F|=|B||\tilde B|=r$, so the density of $w$ is $R$ divided by that of $u$. If $I$ denotes the density of $u$ along the unfolded round trip of length $2L$, then
$$K=\overline{I}\;\overline{1/I}.$$
A photon emitted where a wave is weak still has most of its pass ahead and is amplified most. Uneven intensity makes this product of averages exceed one.

**Emission rate and stored photons.** Represent the field on $M$ sites with a noise rate $D$ each, hence $MD$ in all. The $M$ modes have equal excess factors, so their separate rates add up to $MKD$. The full sum also contains cross terms, because the noises of different modes are correlated and the modes overlap. These terms must add up to $-(K-1)MD$, so no extra photons are emitted in total. The stored number behaves differently. Let the intensity of every mode decay at the same small rate $\Gamma$, far below the mode spacing. The cross terms then oscillate at multiples of the mode spacing and average out, which leaves about $KMD/\Gamma$ stored photons in all. The excess arises from amplification after emission, not from a larger number of emitted photons.

## 6. The same factor from the full standing wave

Write the optical field as $E=Fe^{ikz}+Be^{-ikz}$. On dropping terms that oscillate as $e^{\pm2ikz}$, $|E|^2$ becomes $|F|^2+|B|^2$ and $E^2$ becomes $2FB$. For our mode $2FB=2r$, which integrates to $\langle w,u\rangle$. Therefore
$$K=\left(\frac{\int_0^L|E|^2dz}{\left|\int_0^LE^2dz\right|}\right)^2 .$$

This form was tested without dropping the fast terms. A dielectric slab at normal incidence has $r=(n-1)/(n+1)$, so $R=0.3$ needs index $n=3.42$. The lasing solution of the full wave equation was computed for a slab 300 µm thick, with outgoing waves outside and 1324 half-waves inside. Its $K$ differs from the formula by about one part in $10^7$. The exact normalization of an open cavity also contains a surface term, which this form leaves out; it changes $K$ by a similarly small amount. Standing-wave interference is negligible here.

## 7. From noise to linewidth

**Below threshold.** Let the intensity decay rate left over by the gain be $\Gamma$, so that $\dot c=-\tfrac12\Gamma c+f$. The stationary photon number is $N=KD/\Gamma$. The spectrum is proportional to $1/(\omega^2+\Gamma^2/4)$, with full width $\Gamma$ at half maximum in angular frequency. Thus
$$\Delta\omega\,N=KD .$$
A direct calculation of the noise spectrum of a discretized cavity, without any mode expansion, gave $\Delta\omega N/D=1.1268$ at $R=0.3$.

**Above threshold.** Gain saturation holds the amplitude near its mean. Write $c=c_0e^{x+i\varphi}$ and let $\delta$ be the fluctuation of the gain rate. A change of gain in a semiconductor also changes the refractive index; the linewidth enhancement factor $\alpha_H$ measures this. For small fluctuations,
$$\dot x=\tfrac12\delta+\mathrm{Re}(f/c),\qquad \dot\varphi=\tfrac12\alpha_H\delta+\mathrm{Im}(f/c).$$
The sign convention of $\alpha_H$ does not affect the width. Since $x$ stays bounded, over long times $\int\tfrac12\delta\,dt$ cancels $\int\mathrm{Re}(f/c)\,dt$ up to a bounded remainder. The phase is then driven by $\mathrm{Im}(f/c)-\alpha_H\mathrm{Re}(f/c)$. The noise $f/c$ has total strength $KD/N$, shared equally between two independent parts, so
$$\langle\Delta\varphi^2\rangle=\frac{KD}{2N}(1+\alpha_H^2)\,t .$$
For Gaussian phase noise the field correlation decays as $e^{-\langle\Delta\varphi^2\rangle/2}$, at the rate $KD(1+\alpha_H^2)/(4N)$. This exponential decay, and with it the Lorentzian shape, requires the linewidth to lie far below the rate at which amplitude fluctuations are damped. The bounded remainder is then small; in a semiconductor laser it appears as weak relaxation-oscillation sidebands. The full width of the Lorentzian is twice the decay rate, and division by $2\pi$ gives
$$\Delta\nu=K\,\frac{n_{sp}G}{4\pi N}\,(1+\alpha_H^2).$$

A stochastic simulation of the travelling waves tested this step. It used $R=0.05$, eight sites per direction, $10^6$ photons and 4000 runs, and took the phase from the facet field averaged over one round trip, not from a projection on $w$. On this coarse grid $K=1.988$. In units of the phase noise for $K=1$ and $\alpha_H=0$, the simulation gave 2.06 for $\alpha_H=0$, where 1.99 is predicted, and 10.00 for $\alpha_H=2$, where 9.94 is predicted. The statistical standard error of each variance is about 2.2 percent.

**Output power.** Both outgoing waves have unit density inside their facets when $c=1$, so photons leave at the rate $2v(1-R)|c|^2$. With $N=2L(1-R)|c|^2/a$, this rate equals $\gamma N$, where
$$\gamma=\frac{va}{L},\qquad P=h\nu\,\gamma N ,$$
and $P$ is the total power from both facets.

## 8. Limits, and the choice of baseline

For good mirrors, $\sinh x/x=1+x^2/6+\dots$ with $x=a/2$. Squaring gives
$$K=1+\frac{(\ln R)^2}{12}+\dots$$
The first correction is quadratic, as the symmetry in part 1 demands. At $R=0.9$ the full formula gives only 1.0009. For poor mirrors, $1-R\to1$ and $K\to1/(R\ln^2R)$. At $R=0.01$ this limit gives 4.72, while the full value is 4.62.

An excess has meaning only relative to a stated baseline. Here it is the linewidth with the same $N$, $G$, $n_{sp}$ and $\alpha_H$, but $K=1$. Without internal loss $G=\gamma$, and at fixed power the width is proportional to
$$K\gamma^2=\frac{v^2}{L^2}\,\frac{(1-R)^2}{R}.$$
The logarithm has cancelled. If the baseline used the small-loss estimate $v(1-R)/L$ for the decay rate, the ratio would be $1/R$, or 3.33 at $R=0.3$. Of this, a factor $[a/(1-R)]^2=2.96$ corrects the loss rate, and 1.127 comes from non-orthogonality.

## 9. Cleaved facets with R = 0.3

With $\ln(1/R)=1.2040$ and $\sqrt R=0.5477$,
$$\sqrt K=\frac{0.7}{0.5477\times1.2040}=1.0615,\qquad K=1.127 .$$
The linewidth excess is 12.7 percent. The good-mirror estimate gives 1.121.

To turn this into megahertz, take round values for an index-guided InGaAsP-type laser at 1550 nm: $L=300$ µm, group index 3.7, $\alpha_i=15$ cm$^{-1}$, $n_{sp}=2$, $\alpha_H=4$ and $P=10$ mW. The mirror loss is $a/L=1.204/(0.0300\ \mathrm{cm})=40.1$ cm$^{-1}$, so the threshold modal gain is 55.1 cm$^{-1}$. With $v=8.10\times10^7$ m/s,
$$\gamma=3.25\times10^{11}\ \mathrm{s^{-1}},\qquad G=4.47\times10^{11}\ \mathrm{s^{-1}} .$$
The photon energy is 0.800 eV, and $N=P/(h\nu\gamma)=2.40\times10^5$. For $K=1$ and $\alpha_H=0$,
$$\Delta\nu=\frac{2\times4.47\times10^{11}\ \mathrm{s^{-1}}}{4\pi\times2.40\times10^5}=0.296\ \mathrm{MHz}.$$
The factor $1+\alpha_H^2=17$ raises this to 5.04 MHz, and $K$ raises it to 5.68 MHz. Non-orthogonality thus adds 0.64 MHz. The width is $4\times10^{-5}$ of the 135 GHz mode spacing, so the line is well separated from its neighbours. Whether only one mode lases depends on the gain spectrum; many cleaved lasers run on several modes, and here we assume one. Thermal photons at 300 K, about $4\times10^{-14}$ per mode, are negligible.

## 10. The model beside a real laser

The parameters are rough typical values for a cleaved edge emitter, not data for a particular device. The reflectivity of a guided mode depends on the waveguide and polarization; between $R=0.27$ and $0.33$, $K$ runs from 1.15 to 1.11. At fixed power the width itself runs from 6.7 to 4.8 MHz, mostly because the mirror loss changes. The larger uncertainty in the width is $\alpha_H$: values of 3 and 5, with all else fixed, would give 3.3 and 8.7 MHz. Real devices also break the assumption of uniform gain, because the light depletes the carriers more strongly where it is brighter. In the example the intensity at the facets is 1.19 times that at the centre. Taking the gain inversely proportional to intensity, as under strong saturation, and holding that profile fixed raises $K$ from 1.127 to 1.135. The noise source then also varies along the cavity, and at fixed output power the linewidth changes by only 0.1 percent. This estimate omits the response of the profile to fluctuations and keeps $n_{sp}$ uniform. Technical noise would add to the width. Transverse gain guiding would bring a further excess factor, and unequal facets or distributed feedback require a new calculation of $u$ and $w$. The main values of the example are listed in the numerical output.

## Numbers as computed

```
R, K from formula, K from eigenvectors (dimensionless)
   0.90  1.00093  1.00093
   0.50  1.04068  1.04068
   0.30  1.12679  1.12678
   0.10  1.52775  1.52772
   0.01  4.62146  4.62110
mode overlap, R=0.3, mode difference 1: 0.0000
mode overlap, R=0.3, mode difference 2: 0.1882
mode overlap, R=0.3, mode difference 4: 0.0954
below threshold, width*photons/noise: 1.12675
stochastic laser: R = 0.05, K on its grid = 1.988
  alpha_H=0: phase noise / orthogonal value 2.057, predicted 1.988
  alpha_H=2: phase noise / orthogonal value 9.996, predicted 9.940
slab: index 3.4221, half-waves 1324
slab: K from full wave equation 1.126786, formula 1.126786
slab: relative standing-wave correction -8.5e-08
facet/centre intensity, uniform gain: 1.1867
K with strongly saturated frozen gain: 1.1353
width ratio saturated/uniform: 1.0010
same ratio without internal loss: 1.0000
input: R 0.3, length 300 um, wavelength 1550 nm
input: group index 3.7, internal loss 15 /cm, n_sp 2
input: alpha_H 4, total power 10 mW, temperature 300 K
ln(1/R): 1.20397
sqrt(K): 1.06150
K: 1.12679; linewidth excess 12.68 percent
good-mirror estimate 1+(ln R)^2/12: 1.12080
ratio to lossless small-loss baseline: 3.3333
mirror loss: 40.13 /cm
threshold modal gain: 55.13 /cm
group velocity: 8.1025e+07 m/s
mirror loss rate gamma: 3.2517e+11 1/s
gain rate G: 4.4671e+11 1/s
photon energy: 0.7999 eV
stored photons N: 2.3996e+05
linewidth, K=1 and alpha_H=0: 0.2963 MHz
linewidth, K=1 with alpha_H: 5.037 MHz
linewidth, with K and alpha_H: 5.675 MHz
added by K: 0.639 MHz
alpha_H factor 1+alpha_H^2: 17
mode spacing: 135.0 GHz
linewidth/mode spacing: 4.2e-05
thermal photons per mode: 3.7e-14
Fermi-level splitting minus photon energy for n_sp: 17.9 meV
K at R=0.27: 1.1513; at R=0.33: 1.1067
```
